\section*{Voids that move and merge: comments on the scaling exponents}

\paragraph{Problem.}
A thick copper wiring film is modelled as an unbounded medium that holds a dilute population of spherical voids. Each void performs an independent Brownian motion, driven by diffusion of atoms along its own surface. Two voids merge on contact and become one sphere before the next encounter. Total void volume is conserved, and separate voids exchange no atoms or vacancies.

Let $N$ be the number of voids per volume, $f$ their volume fraction, $s=f/N$ their mean volume, and $R$ the radius of a sphere of volume $s$. The data are:
\begin{itemize}
\item initial radius $R_0=5\ \mathrm{nm}$, volume fraction $f=0.01$, annealing time $t_1=36000\ \mathrm{s}$;
\item assumed atomic volume $\Omega=0.012\ \mathrm{nm^3}$ and assumed surface diffusion coefficient $D_s=10^{6}\ \mathrm{nm^2\,s^{-1}}$, averaged over all surface atoms;
\item an assumed density of $\Omega^{-2/3}$ surface atoms per area.
\end{itemize}
Find (a) the diffusion coefficient of a void of radius $R_0$; (b) the growth exponent of $R$; (c) the latest time at which $R$ reaches $2R_0$, and the least value of $R$ at $t_1$; (d) the corresponding exponents for islands on a surface.

\section*{Solution, comment by comment}

\paragraph{``The void diffuses as $R^{-4}$.''}
Moving one atom of volume $\Omega$ by a vector $\boldsymbol\ell$ shifts the centroid of a void of volume $V=4\pi R^3/3$ by $-\Omega\boldsymbol\ell/V$. At polar angle $\theta$ the atom moves in the tangent plane, so its mean square displacement along $z$ in a short time $t$ is $2D_st\sin^2\theta$. For independent atoms the mean squares add, and their sum must equal $2Dt$ for the void:
\begin{equation}
D(R)=D_s\,\Omega^{-2/3}\left(\frac{\Omega}{V}\right)^{2}\int\sin^2\theta\,dA
=\frac{B}{R^4},\qquad B=\frac{3\,\Omega^{4/3}D_s}{2\pi}.
\label{eq:D}
\end{equation}
The integral over the sphere is $8\pi R^2/3$. The number of moving atoms contributes $R^2$, and the squared centroid shift per atom contributes $R^{-6}$. With the data, $B=1310\ \mathrm{nm^6\,s^{-1}}$, and
\begin{equation}
D(R_0)=\frac{B}{R_0^4}=2.10\ \mathrm{nm^2\,s^{-1}},
\end{equation}
which answers (a).

\paragraph{``The kernel is homogeneous.''}
The relative position of two independent voids diffuses with coefficient $D_1+D_2$. Contact occurs at centre distance $\rho=R_1+R_2$. The steady concentration that vanishes at contact and tends to $c_\infty$ far away is $c_\infty(1-\rho/r)$. Its inward flux through any enclosing sphere, divided by $c_\infty$, is the collision kernel
\begin{equation}
K=4\pi(D_1+D_2)(R_1+R_2).
\label{eq:K}
\end{equation}
Let $D\propto R^{-p}$. Multiplying both volumes by $b$ multiplies both radii by $b^{1/3}$, hence $K$ by $b^{\lambda}$ with
\begin{equation}
\lambda=\frac{1-p}{3}.
\label{eq:lambda}
\end{equation}
The degree refers to volume, not to radius. For $p=4$ it is $\lambda=-1$.

\paragraph{``Hence $s\sim t^{1/(1-\lambda)}$.''}
Each merger removes one void, and each pair is counted once, so
\begin{equation}
\frac{dN}{dt}=-\frac12N^2\langle K\rangle ,
\label{eq:N}
\end{equation}
where the average runs over two independently chosen voids. Write their volumes as $sx$ and $sx'$, so that $\langle x\rangle=1$. Homogeneity gives $K(s,s)=As^\lambda$ with constant $A$, and makes the ratio $\kappa=K(sx,sx')/K(s,s)$ a function of $x$ and $x'$ alone. With $\Lambda=\langle\kappa\rangle$ and $N=f/s$, equation \eqref{eq:N} becomes
\begin{equation}
\frac{ds}{dt}=\frac12 f\Lambda A\,s^\lambda .
\label{eq:s}
\end{equation}
Now comes the scaling premise: the distribution of $x$ no longer changes with time, and $\Lambda$ is finite. Then $\Lambda$ is constant, and for $\lambda<1$
\begin{equation}
s^{1-\lambda}=s_0^{1-\lambda}+\frac{1-\lambda}{2}f\Lambda A\,t ,
\end{equation}
where $t$ is counted from a moment in the scaling regime at which $s=s_0$. At late times $s\sim t^{1/(1-\lambda)}$. Since $R\propto s^{1/3}$, equation \eqref{eq:lambda} gives, for $p>-2$,
\begin{equation}
R\sim t^{1/[3(1-\lambda)]}=t^{1/(p+2)} .
\end{equation}
For the voids $R\sim t^{1/6}$, which answers (b).

\paragraph{``Take all voids equal.''}
This shortcut can be replaced by a bound. For $p=4$, equations \eqref{eq:D} and \eqref{eq:K} give $K(s,s)=16\pi B/R^3$. Inserting this for $As^\lambda$ in \eqref{eq:s}, with $ds=4\pi R^2\,dR$, gives
\begin{equation}
\frac{dR}{dt}=\frac{2f\Lambda B}{R^5}.
\label{eq:R}
\end{equation}
The size distribution enters through
\begin{equation}
\Lambda=\frac12\left(\langle x^{-1}\rangle+\langle x^{-4/3}\rangle\langle x^{1/3}\rangle\right).
\end{equation}
Jensen's inequality bounds both terms. First, $\langle x^{-1}\rangle\ge\langle x\rangle^{-1}=1$. Second, with $m=\langle x^{1/3}\rangle\le\langle x\rangle^{1/3}=1$, it gives $\langle x^{-4/3}\rangle\ge m^{-4}$, so the product is at least $m^{-3}\ge1$. Thus $\Lambda\ge1$ at every time, with or without scaling, and integration of \eqref{eq:R} yields
\begin{equation}
R^6\ge R_0^6+12fBt .
\label{eq:bound}
\end{equation}
A spread of sizes speeds up the growth of $R$ at given $R$ and $f$.

Here $12fB=157\ \mathrm{nm^6\,s^{-1}}$. The radius has doubled no later than
\begin{equation}
t_2=\frac{(2^6-1)R_0^6}{12fB}=6250\ \mathrm{s},
\end{equation}
when eight initial voids have merged into one on average. At $t_1$,
\begin{equation}
R(t_1)\ge\left(R_0^6+12fBt_1\right)^{1/6}=13.4\ \mathrm{nm}.
\end{equation}
These two bounds answer (c) for the model with the assumed parameters.

\paragraph{``Read the exponent from a log--log plot.''}
If $\Lambda$ is constant from $t=0$, integrating \eqref{eq:R} gives $R^6=R_0^6+12f\Lambda Bt$. The local slope is then
\begin{equation}
\frac{d\ln R}{d\ln t}=\frac16\left[1-\left(\frac{R_0}{R}\right)^6\right].
\end{equation}
It approaches $1/6$ from below. When $R=2R_0$ it is $21/128$, whatever the value of $\Lambda$.

\paragraph{``On a surface, replace volume by area.''}
Let $s$ now be the mean island area, $N$ the number of islands per area and $f$ the covered fraction, which is conserved. Let $D\propto s^{-\alpha}$. The two-dimensional kernel is taken as $K\propto D_1+D_2$, with its logarithmic dependence on the ratio of island spacing to radius held constant. Then $\lambda=-\alpha$, and since $R\propto s^{1/2}$, equation \eqref{eq:s} gives
\begin{equation}
R\sim t^{1/(2+2\alpha)} .
\end{equation}

To find $\alpha$, let atoms of area $\omega$ be relocated along the rim of a circular island at a rate $\gamma$ per rim length, independent of $R$. For uncorrelated relocations $\boldsymbol\ell$ with isotropic directions,
\begin{equation}
D=\frac{2\pi R\,\gamma}{4}\left(\frac{\omega}{\pi R^2}\right)^2\langle\ell^2\rangle .
\label{eq:D2}
\end{equation}
The mechanism sets $\langle\ell^2\rangle$:
\begin{itemize}
\item \emph{Periphery diffusion.} The atom hops by a fixed distance $a$ along the rim, so $\langle\ell^2\rangle=a^2$.
\item \emph{Terrace diffusion.} The atom is released at distance $R+a$ from the centre, diffuses on an empty plane and sticks at its first return to the rim. The Poisson kernel for the exterior of a circle gives the landing angle $\varphi$ the mean $\langle\cos\varphi\rangle=R/(R+a)$. Therefore $\langle\ell^2\rangle=2R^2(1-\langle\cos\varphi\rangle)=2R^2a/(R+a)$, which tends to $2aR$ for $R\gg a$.
\item \emph{Evaporation-limited motion.} Attachment occurs at a uniformly distributed rim point, independent of the point of detachment. Then $\langle\cos\varphi\rangle=0$ and $\langle\ell^2\rangle=2R^2$.
\end{itemize}
Equation \eqref{eq:D2} gives $D\propto R^{-3}$, $R^{-2}$ and $R^{-1}$, respectively. Since $s\propto R^2$, the values are $\alpha=3/2$, $1$ and $1/2$, and the answers to (d) are
\begin{equation}
R\sim t^{1/5},\qquad R\sim t^{1/4},\qquad R\sim t^{1/3}.
\end{equation}